# Polarizability errors and the permittivity of a high-permittivity DRAM dielectric

## Problem

The permittivity of a capacitor dielectric is to be predicted from the polarizability $\alpha$ and the volume $V$ of its formula unit through the Clausius-Mossotti relation

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{4\pi\alpha}{3V}\equiv x .$$

Here $\varepsilon$ is the relative static permittivity. The quantity $\alpha$ is a polarizability volume, that is, the SI polarizability divided by $4\pi\varepsilon_0$, and it includes the electronic and the ionic response.

(a) Derive the relation for a crystal whose polarizable sites all have cubic surroundings.

(b) Show that at fixed $V$ and $\varepsilon=40$ a one percent error in $\alpha$ changes the predicted $\varepsilon$ by about 14 percent to first order.

(c) Find the changes for errors of $+1$ and $-1$ percent without linearizing. How large an error makes the prediction diverge?

(d) Apply the results to a 5 nm film at 0.5 V, with a volume per formula unit of 0.03316 nm³.

## Hints

1. A dipole responds to the local field, which includes the field of the other dipoles. Cut an imaginary sphere around one site and treat the dipoles inside and outside it separately.
2. Solve the relation for $\varepsilon$ and write the result as a constant plus a multiple of $1/(1-x)$.
3. At fixed volume, $\alpha$ and $x$ have the same relative error.
4. For a finite error, factor $1-x$ out of the new denominator.

## Solution

### (a) The local field

Gaussian field units are used in this part, so that $\varepsilon=1+4\pi P/E$, where $E$ is the macroscopic field and $P$ the dipole moment per volume. Both point along $z$.

Dipoles far outside the imaginary sphere act as a continuous polarized medium. Removing the sphere from that medium leaves a surface charge density $-P\cos\theta$ on its wall, because the normal pointing out of the medium points towards the centre. A wall element in direction $\theta$ with charge density $\sigma$ contributes $-\sigma\cos\theta\,d\Omega$ to the $z$ field at the centre. The total is

$$\int P\cos^2\theta\,d\Omega=2\pi P\int_{-1}^{1}u^2\,du=\frac{4\pi P}{3}.$$

Equal dipoles $p$ inside the sphere contribute $p\sum(3z^2-r^2)/r^5$. In cubic surroundings the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$ are equal, so this contribution vanishes. The transverse components, which contain sums of $xz/r^5$ and $yz/r^5$, vanish by the same symmetry. If there are several kinds of site, the argument applies to each sublattice separately. Every site therefore feels

$$E_{\rm loc}=E+\frac{4\pi P}{3},\qquad P=\frac{\alpha E_{\rm loc}}{V},$$

where $\alpha$ is the sum over the sites of one formula unit. Since $4\pi P/3=xE_{\rm loc}$,

$$E_{\rm loc}=\frac{E}{1-x},\qquad
\varepsilon=1+\frac{3x}{1-x}=\frac{1+2x}{1-x}.$$

It follows that $\varepsilon-1=3x/(1-x)$ and $\varepsilon+2=3/(1-x)$. Their ratio is $x$, which is the Clausius-Mossotti relation. The second equation also gives the local-field enhancement, $E_{\rm loc}/E=(\varepsilon+2)/3$.

### (b) The first-order error

Write $\varepsilon=-2+3/(1-x)$ and differentiate:

$$\frac{d\varepsilon}{dx}=\frac{3}{(1-x)^2}=\frac{(\varepsilon+2)^2}{3}.$$

At fixed volume $d\ln x=d\ln\alpha$. The logarithmic sensitivity is therefore

$$S\equiv\left(\frac{\partial\ln\varepsilon}{\partial\ln\alpha}\right)_V
=\frac{x}{\varepsilon}\frac{d\varepsilon}{dx}
=\frac{1}{\varepsilon}\,\frac{\varepsilon-1}{\varepsilon+2}\,\frac{(\varepsilon+2)^2}{3}
=\frac{(\varepsilon-1)(\varepsilon+2)}{3\varepsilon}.$$

At $\varepsilon=40$,

$$S=\frac{39\times42}{120}=13.65 .$$

An error of one percent in $\alpha$ thus becomes 13.65 percent in $\varepsilon$, or about 14 percent, to first order.

The factor $(\varepsilon+2)/3$ in $S$ is the local-field enhancement, here 14. A slightly larger $\alpha$ gives larger dipoles, which raise the local field and so enlarge the dipoles again. The remaining factor, $(\varepsilon-1)/\varepsilon$, is close to one at high permittivity.

Expanding the product gives $S=(\varepsilon+1-2/\varepsilon)/3$, so for large $\varepsilon$ the sensitivity grows as $(\varepsilon+1)/3$. It is 1.87 at $\varepsilon=5$ and 27.0 at $\varepsilon=80$. In the dilute limit $\varepsilon\to1$, $S$ tends to zero because the vacuum contribution to $\varepsilon$ carries no error. The susceptibility $\varepsilon-1$ then has the sensitivity

$$\frac{x}{\varepsilon-1}\frac{d\varepsilon}{dx}=\frac{\varepsilon+2}{3}\to1,$$

as expected for independent dipoles.

### (c) Finite errors and divergence

Let $\alpha$ change to $\alpha(1+\delta)$, so that $x'=x(1+\delta)$. Then

$$\varepsilon'-\varepsilon=\frac{3}{1-x'}-\frac{3}{1-x}
=\frac{3x\delta}{(1-x)(1-x')} .$$

Using $x/(1-x)=(\varepsilon-1)/3$, the new denominator becomes

$$1-x'=1-x-x\delta=(1-x)\left[1-\frac{\varepsilon-1}{3}\,\delta\right].$$

Insert this and divide by $\varepsilon$. Since $3x/[\varepsilon(1-x)^2]=S$,

$$\frac{\varepsilon'-\varepsilon}{\varepsilon}
=\frac{S\,\delta}{1-(\varepsilon-1)\delta/3}.$$

For $\varepsilon=40$ the two one percent errors give

$$\delta=+0.01:\quad \frac{0.1365}{0.87}=+15.7\,\%,\qquad
\delta=-0.01:\quad \frac{-0.1365}{1.13}=-12.1\,\%.$$

The predicted permittivities are 46.3 and 35.2. The figure of 14 percent is the linear response, and it lies between the two actual changes.

The denominator vanishes at $\delta=3/(\varepsilon-1)=3/39=7.7$ percent, where $x'=1$. To see what this means, consider a uniform polarization at zero macroscopic field, again in Gaussian units. Let the total moment $p$ per formula unit be shared among the sites in proportion to their polarizabilities. Polarizing the sites costs $p^2/(2\alpha)$. The interaction energy is $-\tfrac12p(4\pi P/3)=-xp^2/(2\alpha)$, where the factor one half avoids counting pairs twice. The sum is $(1-x)p^2/(2\alpha)$, which is negative for $x>1$. The unpolarized state is then unstable in this linear model, and the negative $\varepsilon$ given by the formula is not the permittivity of a stable dielectric.

These results were compared with a numerical solution of the coupled dipole equations for a fluorite lattice with three equally polarizable ions per formula unit. The lattice fields were summed explicitly, without the Clausius-Mossotti relation. Every primitive cell was given the same dipoles, so the calculation tests only the uniform response. At $\varepsilon=40$ this lattice of point dipoles is already unstable against dipole patterns that vary from cell to cell. The solution therefore checks the algebra of the uniform response and does not describe a stable crystal. In a real crystal, short-range forces, which the model omits, also affect the stability. At $\varepsilon=40$ the solution gives a local-field enhancement of 14.00, a sensitivity of 13.65, changes of $+15.69$ and $-12.08$ percent, and divergence at 7.69 percent. The numerical output follows the text.

### (d) The capacitor film

The parameters are rough typical values for tetragonal zirconia in a DRAM capacitor. From $x=39/42=0.9286$,

$$\alpha=\frac{3V}{4\pi}x=\frac{3\times0.03316}{4\pi}\times0.9286
=0.00735\ \text{nm}^3,$$

or 49.6 bohr³. The capacitance per electrode area is $\varepsilon_0\varepsilon/t=7.08$ µF/cm² for thickness $t=5$ nm. A 10 fF cell needs an electrode area of

$$\frac{10^{-14}\ \text{F}}{7.08\times10^{-6}\ \text{F/cm}^2}
=1.41\times10^{-9}\ \text{cm}^2=0.141\ \text{µm}^2 .$$

The equivalent oxide thickness, the thickness of silicon dioxide with permittivity 3.9 that has the same capacitance density, is $3.9\times5/40=0.49$ nm. If $\alpha$ is one percent too large, the prediction becomes 8.2 µF/cm² and 0.42 nm. If it is one percent too small, it becomes 6.2 µF/cm² and 0.55 nm.

To first order, predicting $\varepsilon$ to one percent requires $\alpha$ to $1/13.65=0.073$ percent. This requirement applies to predictions made through the Clausius-Mossotti relation. A method that computes the macroscopic response directly has its own error propagation.

**Comparison with a real film.** The assumption of equal local fields at cubic sites is open to doubt. Tetragonal zirconia is not cubic, and its ionic response involves short-range forces as well as dipole fields. The effect of cell shape can be sized within the dipole model by taking $c/a=1.02$ at unchanged $V$ and total $\alpha$, without internal oxygen displacements. If all the polarizability is on oxygen, the permittivity is 23 along $c$ and 65 along $a$. If the three ions share it equally, the values are 39 and 41.

The first pair can be traced to the local field. The oxygen ions form a simple lattice with the same strain, for which the coefficient $4\pi/3=4.19$ in the local field falls to 3.94 along $c$. With $\alpha/V=0.2217$,

$$\varepsilon_c=1+\frac{4\pi\times0.2217}{1-3.94\times0.2217}\approx23 .$$

A six percent change in the field coefficient is thus amplified much as an error in $\alpha$ is. Both pairs of values are formal uniform responses, because at this polarizability the dipole model is unstable against patterns that vary from cell to cell. They illustrate the amplification but do not predict the permittivity of zirconia. The internal oxygen displacements of the tetragonal phase, left out here, can change these formal values more than the cell shape does, so the closeness of 39 and 41 does not show that the departure from cubic symmetry is harmless.

**Field and leakage.** The macroscopic field is 1 MV/cm, about a quarter of a rough breakdown field of 4 MV/cm. Direct tunnelling leaves the static permittivity formula unchanged but drains the stored charge. A semiclassical estimate at 358 K, with a rough barrier of 1.5 eV and a tunnelling mass of 0.3 electron masses, gives $3.6\times10^{-6}$ A/cm². Over 64 ms at constant bias this removes 0.23 µC/cm², or 6 percent of the stored 3.54 µC/cm². Traps and image forces are left out, and the result depends exponentially on rough inputs. Changing the barrier by 0.2 eV changes the current about tenfold, and a tunnelling mass of 0.2 instead of 0.3 electron masses raises it about 400-fold. These figures use the free electron mass in the electrodes and let the transmission depend only on the energy of motion normal to the film. Conserving the momentum parallel to the interface across the change of mass lowers the current to about $1.1\times10^{-6}$ A/cm², the loss to about 2 percent, and the 400-fold factor to about 300. The estimate therefore cannot decide whether the cell holds its charge for 64 ms.

## Variation 1: an error in the volume

*Suppose $\alpha$ is correct but $V$ is slightly wrong. What happens to $\varepsilon$?*

Since $x\propto\alpha/V$, fixed $\alpha$ gives $d\ln x=-d\ln V$, and hence

$$\left(\frac{\partial\ln\varepsilon}{\partial\ln V}\right)_\alpha=-S .$$

A volume one percent too large lowers the prediction by 13.65 percent to first order. Equal relative errors in $\alpha$ and $V$ leave $x$ unchanged and cancel, which is why the original question must specify fixed volume.

Thermal expansion gives an example. With a rough linear coefficient of $10^{-5}$ per kelvin, heating from 300 to 358 K enlarges the volume by 0.174 percent. The linear estimate is $-13.65\times0.174=-2.4$ percent, and the full relation gives $-2.3$ percent. This is the effect of volume alone. In a real film $\alpha$ may also change with temperature.

## Variation 2: an interface layer in series

*Of the 5 nm, let $d=0.5$ nm be an interface layer with fixed permittivity $\varepsilon_i=20$. How much of the error reaches the capacitance?*

Layers in series carry the same displacement field, so their voltages add in proportion to thickness divided by permittivity. The effective permittivity $\varepsilon_f$ obeys

$$\frac{t}{\varepsilon_f}=\frac{t-d}{\varepsilon}+\frac{d}{\varepsilon_i}
=\frac{4.5}{40}+\frac{0.5}{20}=0.1375\ \text{nm},$$

which gives $\varepsilon_f=36.4$. Differentiate at fixed thicknesses and fixed $\varepsilon_i$:

$$-\frac{t}{\varepsilon_f^2}\,d\varepsilon_f=-\frac{t-d}{\varepsilon^2}\,d\varepsilon
\quad\Longrightarrow\quad
\frac{d\ln\varepsilon_f}{d\ln\varepsilon}
=\frac{(t-d)/\varepsilon}{t/\varepsilon_f}
=\frac{0.1125}{0.1375}=0.818 .$$

This ratio is the fraction of the voltage across the main layer. The first-order error in the capacitance is therefore $0.818\times13.65=11.2$ percent per percent of $\alpha$. Inserting the finite permittivities from part (c) gives $+12.5$ and $-10.1$ percent. The interface layer dilutes the error, at the cost of a nominal capacitance 9 percent below that of a uniform film of the same total thickness.

## Computed results

```
permittivity (input): 40.0
pseudo-cubic cell edge (rough input): 0.51 nm
volume per formula unit: 0.03316 nm^3
x = 4 pi alpha/(3V): 0.928571
polarizability volume: 0.007352 nm^3
polarizability volume: 49.61 bohr^3
local field / macroscopic field (lattice): 14.0000
sensitivity S at input permittivity: 13.6500
lattice sensitivity at permittivity 5: 1.8667
lattice sensitivity at permittivity 10: 3.6000
lattice sensitivity at permittivity 20: 6.9667
lattice sensitivity at permittivity 40: 13.6500
lattice sensitivity at permittivity 80: 26.9917
volume sensitivity at fixed alpha (lattice): -13.6500
linear change for 1 % error: 13.65 %
permittivity for alpha +1 %: 46.276
permittivity for alpha -1 %: 35.168
change for alpha +1 %: +15.69 %
change for alpha -1 %: -12.08 %
half the spread: 13.88 %
alpha error at catastrophe: +7.692 %
alpha error for 1 % in permittivity: 0.0733 %
film thickness: 5.0 nm; bias: 0.5 V
macroscopic field: 1.00 MV/cm
local field: 14.00 MV/cm
capacitance density, nominal: 7.083 uF/cm2
equivalent oxide thickness, nominal: 0.4875 nm
capacitance density, alpha +1 %: 8.195 uF/cm2
equivalent oxide thickness, alpha +1 %: 0.4214 nm
capacitance density, alpha -1 %: 6.228 uF/cm2
equivalent oxide thickness, alpha -1 %: 0.5545 nm
electrode area for 10 fF: 0.1412 um2
Ewald / direct field factor, c/a 1.02: 3.9389 / 3.9396 (unit cell volume)
strained cell, all on O: eps_a 64.70, eps_c 22.96, stability margin 0.0437
strained cell, equal shares: eps_a 40.62, eps_c 39.30, stability margin 0.0703
linear expansion (rough): 1.0e-05 1/K, 300 to 358 K
volume change on heating: 0.174 %
permittivity change on heating: -2.32 %
interface layer (rough): 0.5 nm, permittivity 20
effective film permittivity: 36.36
film change for alpha +1 %: +12.48 %
film change for alpha -1 %: -10.11 %
barrier (rough): 1.5 eV; tunnel mass: 0.3 m_e
tunnel current density at 358 K: 3.56e-06 A/cm2
stored charge: 3.542 uC/cm2
charge lost in 64 ms at constant bias: 2.28e-01 uC/cm2 = 6.4 % of stored
rough breakdown field: 4.0 MV/cm, 4.0 times the working field
```
